# Choosing occupation steps in Marzari-Vanderbilt ensemble minimisation of metals

## Definitions and conventions

The setting discussed here controls how a direct minimiser updates the occupations of a metal: by a fixed fraction, by a full replacement, or by a line search, and how many times before the orbitals move again.

Let the columns of \(C\) be \(M\) orthonormal orbitals \(\psi_i\). The occupation matrix \(f\) is Hermitian, has eigenvalues between 0 and 1, and need not be diagonal. The system is spin-unpolarised with \(N\) electrons, so \(2\,\mathrm{tr}f=N\) and

\[
n(\mathbf r)=2\sum_{ij}f_{ij}\psi_i(\mathbf r)\psi_j^*(\mathbf r).
\]

With \(T_{ij}=\langle\psi_i|\hat T|\psi_j\rangle\) the kinetic matrix and \(kT\) the electronic temperature in energy units, the free energy is

\[
A[C,f]=2\,\mathrm{tr}(fT)+\int V_{\rm ion}n+E_{\rm Hxc}[n]+2kT\,\mathrm{tr}\,s(f),
\]
\[
s(x)=x\ln x+(1-x)\ln(1-x).
\]

\(E_{\rm Hxc}\) is the Hartree plus exchange-correlation energy, here in the local density approximation (LDA). The one-electron Hamiltonian \(H\) contains its potential, and \(h_{ij}=\langle\psi_i|H|\psi_j\rangle\) is the subspace Hamiltonian. It depends on \(f\) through \(n\).

The density operator is \(CfC^\dagger\). Replacing \(C\) by \(CU\) and \(f\) by \(U^\dagger fU\), with \(U\) unitary, leaves it unchanged, and the eigenvalues of \(f\) too. Hence \(A\) is unchanged, and

\[
G[C]=\min_f A[C,f]
\]

depends on the subspace alone. The inner loop approaches this minimum at fixed \(C\); the outer loop moves the subspace. No orbital has to be labelled "occupied", which is why a change of level order needs no special treatment.

## The downhill direction for occupations

Vary \(f\) at fixed \(C\). The density changes by \(dn=2\sum_{ij}df_{ij}\psi_i\psi_j^*\), so the kinetic and potential terms together give \(2\sum_{ij}df_{ij}h_{ji}=2\,\mathrm{tr}(h\,df)\). For the entropy term, cyclicity of the trace gives \(d\,\mathrm{tr}\,s(f)=\mathrm{tr}[s'(f)df]\), with

\[
s'(x)=\ln x+1-\ln(1-x)-1=\ln\frac{x}{1-x}\equiv L(x).
\]

Therefore

\[
dA=2\,\mathrm{tr}\{[h+kT L(f)]\,df\}.
\]

At fixed \(N\), \(\mathrm{tr}\,df=0\), so an interior stationary point has \(h+kTL(f)=\mu\). Solving for \(f\) gives the Fermi-Dirac matrix. Away from self-consistency the same function of the current \(h[f]\) defines a target,

\[
\tilde f=\left[1+e^{(h-\mu)/kT}\right]^{-1},\qquad 2\,\mathrm{tr}\tilde f=N .
\]

Set \(\Delta=\tilde f-f\) and move along \(f+\beta\Delta\), \(0\le\beta\le1\). The trace is preserved because \(\mathrm{tr}\Delta=0\). The eigenvalues stay in \([0,1]\) because the matrix is a weighted average of two matrices with that property.

The initial slope is \(A'(0)=2\,\mathrm{tr}\{[h+kTL(f)]\Delta\}\). The definition of the target gives \(h=\mu-kTL(\tilde f)\), and \(\mu\) drops out with \(\mathrm{tr}\Delta=0\):

\[
A'(0)=-2kT\,\mathrm{tr}\{[L(\tilde f)-L(f)](\tilde f-f)\}.
\]

To find its sign, write \(\tilde f=\sum_p a_p|p\rangle\langle p|\), \(f=\sum_q b_q|q\rangle\langle q|\) and \(w_{pq}=|\langle p|q\rangle|^2\). Each row and column of \(w\) sums to one, so all four products in the trace can be put under one double sum:

\[
A'(0)=-2kT\sum_{pq}w_{pq}[L(a_p)-L(b_q)](a_p-b_q).
\]

Since \(L'(x)=1/[x(1-x)]\ge4\), the mean-value theorem makes each product at least \(4(a_p-b_q)^2\). Also \(\sum_{pq} w_{pq}(a_p-b_q)^2=\mathrm{tr}\tilde f^2+\mathrm{tr}f^2-2\,\mathrm{tr}(\tilde ff)=\|\Delta\|^2\), the sum of squared moduli of the elements. Thus

\[
\boxed{A'(0)\le-8kT\|\Delta\|^2.}
\]

For interior \(f\ne\tilde f\), a short enough step lowers \(A\), however the levels are ordered and however strongly the eigenvectors of \(h\) have turned. The result says nothing about a full step.

It also does not promise a global minimum. With Hartree interaction alone, \(A\) is strictly convex in \(f\) at fixed \(C\), since the Hartree energy is a non-negative quadratic form and \(s\) is strictly convex. LDA exchange-correlation is not convex, and several minima are then possible.

The slope was tested on the film described below with electrons at \(kT=100\) eV, chosen so that no occupation is close to 0 or 1. The formula and a finite difference of \(A\) both gave \(-0.8482\) eV; the bound was \(-0.8430\) eV. The two are close because hot occupations lie near one half, where \(L'\) is near 4.

## Choosing the step length

At the far end of the line, \(kTL(\tilde f)=\mu-h[f]\), so

\[
A'(1)=2\,\mathrm{tr}\{(h[\tilde f]-h[f])\Delta\}.
\]

In the same hot case this formula and the finite difference both gave 0.2518 eV. If the slope varies linearly between the ends, it vanishes at

\[
\beta_{\rm s}=\frac{A'(0)}{A'(0)-A'(1)}\qquad(A'(1)>0).
\]

If \(A'(1)\le0\), take \(\beta=1\) as the trial. Accept a trial when

\[
A(\beta)\le A(0)+10^{-4}\beta A'(0),
\]

and halve \(\beta\) otherwise. Halving must succeed in exact arithmetic: for small \(\beta\) the change of \(A\) approaches \(\beta A'(0)\), which is more negative than the required \(10^{-4}\beta A'(0)\).

The secant estimate becomes too cautious when occupations saturate. Suppose a target occupation is \(e^{-x}\) with \(x\gg1\). The entropy slope reaches its end value only when \(1-\beta\) is itself of order \(e^{-x}\), a layer too thin to affect \(A\). Over the whole line the entropy term stays between \(-2kTM\ln2\) and zero. When energy changes are far larger, \(A\) is nearly the energy alone. Writing \(a=-A'(0)\) and \(c=A'(1)\), and neglecting the entropy part of \(a\) (which requires \(2kT\,|\mathrm{tr}[L(f)\Delta]|\ll a\), not merely a small entropy term), the energy slope runs from \(-a\) to \(-a+c\), because \(c\) is just the change of \(2\,\mathrm{tr}(h\Delta)\). The energy minimum is then near \(a/c\), whereas the secant gives the smaller \(a/(a+c)\).

## When a fixed step is stable

A simpler scheme uses \(f\leftarrow f+\beta(\tilde f-f)\) with constant \(\beta\). Near a self-consistent \(f_*\), let \(e=f-f_*\) and let \(\lambda\) be an eigenvalue of the linear map \(d\tilde f/df\). An error along that eigenvector changes as

\[
e\leftarrow e+\beta(\lambda-1)e=[1-\beta(1-\lambda)]e .
\]

To locate \(\lambda\), write the interaction response as \(\delta h=\mathcal K\delta f\), and linearise \(h+kTL(\tilde f)=\mu\) for traceless changes:

\[
\mathcal E\,\delta\tilde f=-\mathcal K\,\delta f,\qquad \mathcal E=kT\,dL .
\]

Here the trace part, absorbed by \(\delta\mu\), is projected out. In the eigenbasis of \(f_*\), before this projection, \(\mathcal E\) multiplies element \(ij\) by

\[
kT\,\frac{L(f_i)-L(f_j)}{f_i-f_j}=\frac{\varepsilon_j-\varepsilon_i}{f_i-f_j}\ge4kT,
\]

with the limit \(kT/[f_i(1-f_i)]\) for equal levels. So \(\mathcal E\) is positive. \(\mathcal K\) is symmetric, because the second derivative of \(E_{\rm Hxc}\) is. The eigenvalues of \(-\mathcal E^{-1}\mathcal K\) equal those of the symmetric map \(-\mathcal E^{-1/2}\mathcal K\mathcal E^{-1/2}\) and are real. At a minimum with positive curvature, \(\mathcal E+\mathcal K\) is positive, which means \(\lambda<1\). All sufficiently small errors then die out over many steps if

\[
0<\beta<\beta_{\max}=\frac{2}{1-\lambda_{\min}} .
\]

The eigenvectors of the map are in general not orthogonal, so an error that mixes several of them can grow at first before it decays. A full step is unstable when \(\lambda_{\min}<-1\). If \(\kappa>0\) is the largest eigenvalue of \(\mathcal K\), the lower bound on \(\mathcal E\) gives

\[
-\lambda_{\min}\le\frac{\kappa}{4kT}.
\]

Two limits follow. In a metal with levels within about \(kT\) of \(\mu\), the stiffness \(\mathcal E\) can come close to its floor \(4kT\). Cooling lowers this floor, but it also leaves fewer levels within \(kT\) of \(\mu\), so fixed steps need not become less stable. With only a few discrete levels near \(\mu\), they can even become more stable. In a subspace with a gap \(E_g\gg kT\), changes among filled or among empty levels are exponentially stiff. The soft changes mix filled with empty levels and have stiffness of at least about \(E_g\), so \(-\lambda_{\min}\lesssim\kappa/E_g\), with no growth on cooling.

Long cells add a second difficulty. The Coulomb factor \(4\pi e^2/q^2\) (Gaussian form) of the longest density wave in a cell of length \(\ell\), \(q=2\pi/\ell\), grows as \(\ell^2\). This suggests smaller stable steps in longer cells filled with metal; adding only vacuum to a film need not have the same effect. The example does not vary \(\ell\).

## Moving the subspace

Hold \(f\) fixed and change \(C\) to first order by \(tD\), with \(C^\dagger D=0\). Both factors in the density vary, so

\[
\frac{dA}{dt}=2\,\mathrm{tr}[f(C^\dagger HD+D^\dagger HC)]
=4\,\mathrm{Re}\,\mathrm{tr}(fD^\dagger R),
\]

where \(R=(1-CC^\dagger)HC\). The replacement of \(HC\) by \(R\) is allowed because \(D^\dagger C=0\). Take a positive preconditioner \(W\) and set \(D=-(1-CC^\dagger)WR\). Since \((1-CC^\dagger)R=R\),

\[
\frac{dA}{dt}=-4\,\mathrm{tr}(fR^\dagger WR)\le0 .
\]

The factor \(f\) is left out of the direction on purpose: weakly occupied orbitals then improve too, and the sign survives because \(f\) and \(R^\dagger WR\) are both non-negative.

Löwdin orthonormalisation replaces \(C+tD\) by \((C+tD)(1+t^2D^\dagger D)^{-1/2}\). The correction is second order in \(t\) and does not alter the slope. Previous directions may be mixed in as in conjugate gradients, provided the slope is checked and the steepest direction is restored if it is not negative.

For any new subspace \(C'\), \(G[C']\le A[C',f]\). An orbital step accepted at fixed \(f\) can therefore be followed by occupation updates that lower \(A\) further. One cycle is:

1. Build \(h[f]\), diagonalise it, find \(\mu\) and form \(\tilde f\).
2. Search along \(\tilde f-f\); repeat steps 1 and 2 a chosen number of times.
3. Form \(R\), move the orbitals with a checked line search, orthonormalise, and return to step 1.

## Worked example: a thin aluminium film

The model is a five-layer Al(001) film in a periodic cell with vacuum, of side 0.2864 nm and length 1.8225 nm. It has 15 valence electrons, \(M=14\) orbitals, 247 plane waves (80 eV cutoff), one in-plane k point and \(kT=0.1\) eV. The ions are smoothed Ashcroft empty-core potentials. Free energies omit the constant ion-ion and zero-wavevector terms.

A separate calculation, by full diagonalisation and potential mixing, gave \(A_{\rm ref}=-738.402828\) eV per cell. Three levels lie close to \(\mu\), at \(-0.1345\), \(+0.0179\) and \(+0.1089\) eV, with occupations 0.793, 0.455 and 0.252. For the middle one, \(kT/[f(1-f)]=0.1/(0.455\times0.545)=0.403\) eV, almost at the floor \(4kT=0.4\) eV.

**Stability.** In the converged subspace \(\lambda_{\min}=-51.08\), hence

\[
\beta_{\max}=\frac{2}{1+51.08}=0.0384 .
\]

The bound above then requires \(\kappa\ge51.08\times0.4\ \mathrm{eV}=20.4\) eV. It is far from tight here: \(\kappa\) is about 300 eV, for which the bound would allow \(-\lambda_{\min}\) up to about 750. The critical mode is not a change at the floor. About two thirds of it mixes the middle level with a nearly full level 0.79 eV below \(\mu\), and its effective stiffness is about 2.0 eV against an interaction of about 102 eV. Starting with a small error along the critical eigenvector, ten steps at \(0.80\beta_{\max}\) should multiply it by \(0.6^{10}=0.0060\), and ten at \(1.25\beta_{\max}\) by \(1.5^{10}=57.7\). The measured ratios were 0.0062 and 58.0. Stability has a price: at \(\beta=0.0384\), a mode with \(\lambda=0\) would lose only 3.8% of its error per step.

**A deliberately bad start.** The initial orbitals were the lowest plane waves with a random admixture. The initial \(f\) came from a potential of amplitude 50 eV that pushes electrons towards one side of the film and partly into the vacuum: 80% lie on one side of the midplane, and 46% lie more than 2.5 layer spacings from it. This put \(A\) 1284.75 eV above \(A_{\rm ref}\). With the subspace held fixed, the values of \(A-A_{\rm ref}\) in eV were:

| Step | Line search | Full step |
|---|---|---|
| 1 | 500.6 | 319.4 |
| 2 | 260.1 | 477.0 |
| 3 | 164.8 | 507.9 |
| 4 | 138.2 | 482.2 |
| 11 | 130.7 | 509.2 |
| 12 | 130.6 | 482.1 |

All twelve searched steps lowered \(A\). Six of the twelve full steps raised it, and the late values are consistent with a two-step oscillation.

A crossing is counted here when an eigenstate of the previous target changes its target occupation by more than 0.5. This includes reassignment by rotation of eigenvectors as well as a simple exchange of levels. The program counted 12 such events with the line search and 99 with full steps. These counts are only indicative: levels with saturated occupations are degenerate in \(f\), so their eigenvectors are not unique. Other equally valid choices can give somewhat different counts.

The first full step was better than the first searched one. The saturation argument explains this. The end slopes give \(a=2342\) eV and \(c=2625\) eV, hence \(\beta_{\rm s}=a/(a+c)=0.4716\). Of \(a\), about 64 eV comes from the entropy and \(a_E=2278\) eV from the energy. A parabola with the energy slopes predicts a change of \(-a_E+c/2=-965.4\) eV for the full step, against \(-965.3\) eV found. At \(\beta_{\rm s}\) it predicts a drop of 782 eV, against 784 eV found. Its minimum lies at \(a_E/c=0.868\), and a direct search along the line gives 0.866. The secant step therefore stops at about half the best length, while the full step overshoots only a little.

The entropy term itself is at most \(2\times0.1\times14\times\ln2=1.9\) eV in size, so it hardly changes the free energies compared here. Its initial slope is much larger because the starting occupations are saturated. The program keeps occupations \(10^{-15}\) away from 0 and 1 inside the logarithms, which limits that slope. Without this limit the entropy part would be about 500 eV, giving \(a\approx2780\) eV and \(\beta_{\rm s}\approx0.51\), still well short of the best length.

**The complete minimisation.** Four occupation steps were used per orbital move. After the first four, \(A-A_{\rm ref}\) was 138.2 eV; the first orbital move reduced it to 47.6 eV. More inner steps in the initial subspace would have gained little, since steps 5 to 12 lowered \(A\) by only 7.6 eV. The difference was 0.25 eV after 10 outer iterations, 4.5 meV after 20 and \(4.5\times10^{-6}\) eV after 40. The run stopped after 64, with 45 crossings counted within the inner loops (changes across an orbital move were not counted, and the count again depends on the choice of eigenvectors) and a final difference of \(7\times10^{-9}\) eV. This measures agreement between two solvers of the same model, not accuracy for aluminium.

## The model beside a real film

The lattice constant is a model input, set to 0.405 nm to resemble aluminium. The outer atomic planes of the film are only 0.81 nm apart, and the film is a perfect crystal facing vacuum. Thicker films, grain boundaries and contact with other materials are not represented. The electronic temperature corresponds to 1160 K; at 300 K, \(kT\) is 0.0259 eV. At the higher temperature the entropy term is \(-71\) meV per atom with the single k point used here. This is inflated by the three levels that happen to lie near \(\mu\): at the same frozen potential, in-plane meshes from \(6\times6\) to \(14\times14\) give only about \(-13\) to \(-16\) meV per atom, scattering from mesh to mesh. With a self-consistent potential, the \(6\times6\) mesh gives about \(-19\) meV per atom.

The single k point is the most serious numerical simplification examined. At frozen potential, a \(6\times6\) in-plane mesh shifts the free energy by \(-1.18\) eV per atom, and a 110 eV cutoff shifts it by \(-0.13\) eV per atom. The cutoff shift is not converged at 110 eV: it reaches \(-0.24\) eV per atom at 200 eV. The mesh shift changes less, to \(-1.21\) eV per atom on a \(10\times10\) mesh. Making the potential self-consistent changes the \(6\times6\) shift to \(-1.12\) eV per atom. The example is therefore a test of the minimiser and should not supply film energies. Spin polarisation, nonlocal pseudopotentials and atomic relaxation are also left out, and their effects were not sized.

## Guidance for the setting

- **Update rule.** For a metal with levels near \(\mu\), prefer a line-searched update to full replacement. If a fixed step must be used, keep it below \(2/(1-\lambda_{\min})\); this limit is derived near self-consistency and guarantees nothing far from it. From the bad start above, with the subspace fixed, twelve full replacements left \(A\) 482 eV above \(A_{\rm ref}\), against 131 eV for twelve searched steps. The example includes no complete minimisation with full replacement or a fixed step. The value 0.038 belongs to this film, subspace and temperature and should not be carried over.
- **Trial step.** Far from self-consistency, with saturated occupations, \(\min(1,a/c)\) is a reasonable first trial when \(c>0\). From the bad start above, with the subspace fixed, it left \(A-A_{\rm ref}\) at 296.5 eV after one step and 137.8 eV after four, against 500.6 and 138.2 eV for the secant. Using only the energy part \(-2\,\mathrm{tr}(h[f]\Delta)\) in place of \(a\) gave 295.6 and 146.6 eV, so it brought no lasting gain. Near convergence the secant value is the better trial, because it includes the entropy curvature. It is still an estimate. In a small sample of random disturbances of the subspace Hamiltonian of this film, it was about 2 to 8% longer than the best step when the matrix elements had a root-mean-square size of 0.001 eV, and roughly 10 to 45% longer for 0.03 to 0.3 eV. The value \(a/c\) was longer still in every case. Keep the decrease check in both cases.
- **Number of inner steps.** The best number depends on the relative cost of occupation steps and orbital moves. The complete minimisation above used four inner steps throughout, so it does not show which number is cheapest. More inner steps may save orbital moves, but each costs further evaluations of the free energy, so compare a few values for your own system.
- **Number of orbitals.** \(M\) must exceed \(N/2\), with the highest kept occupation negligible. Here it was \(6\times10^{-17}\). Too small an \(M\) restricts the minimisation and can only raise the minimum.
- **Temperature.** A larger \(kT\) raises the stiffness floor \(4kT\), but this does not always enlarge the stable step, and it changes the free energy being minimised. Choose it for the physics or for k-point convergence first, then adapt the step.
- **Stopping.** Require both a small occupation slope \(|A'(0)|\) and a small orbital slope. Once the expected decrease approaches rounding error in \(A\), a failed decrease check no longer shows that the direction is wrong.

The numerical output below gives a few more levels near \(\mu\) and further intermediate values.

## Numbers as computed

```
lattice constant 0.405 nm; layers 5; electrons 15
cell side 0.2864 nm; cell length 1.8225 nm
core radius 0.059 nm; smoothing width 0.025 nm
cutoff 80 eV; plane waves 247; orbitals 14
grid (9, 9, 64); in-plane k point (0.25, 0.25) (reciprocal units)
kT 0.1 eV = 1160 K; kT at 300 K 0.0259 eV
reference: 24 diagonalisations, potential error 2.2e-09 eV
reference free energy -738.402828 eV per cell
level 6: -0.7876 eV from mu, occupation 0.99962
level 7: -0.1345 eV from mu, occupation 0.79328
level 8: +0.0179 eV from mu, occupation 0.45531
level 9: +0.1089 eV from mu, occupation 0.25172
level 10: +0.9578 eV from mu, occupation 0.00007
level 11: +1.5551 eV from mu, occupation 0.00000
occupation of highest kept orbital 5.9e-17
slope test temperature 100 eV
slope at beta=0: formula -0.8482, difference -0.8482 eV
upper bound on that slope -0.8430 eV
slope at beta=1: formula 0.2518, difference 0.2518 eV
orbital slope: formula -4.5185, difference -4.5185 eV
change of A under orbital rotation 0.0e+00 eV
most negative response eigenvalue -51.084
largest stable fixed step 0.0384
error ratio after 10 steps at 0.80 of limit 6.23e-03
error ratio after 10 steps at 1.25 of limit 5.80e+01
start: tilt amplitude 50 eV; A - A_ref 1284.750 eV
fixed start subspace, A - A_ref in eV:
  step 1: line search 500.5976, full step 319.4059
  step 2: line search 260.0812, full step 476.9983
  step 3: line search 164.8237, full step 507.9284
  step 4: line search 138.2460, full step 482.1670
  step 6: line search 133.2673, full step 482.0838
  step 11: line search 130.6915, full step 509.1596
  step 12: line search 130.6325, full step 482.0819
first three searched beta 0.4716 0.5277 0.6653
level crossings in 12 steps: line search 12, full 99
full steps that raised A: 6 of 12
complete minimisation, A - A_ref in eV:
  outer iteration 1: 4.756e+01
  outer iteration 2: 9.120e+00
  outer iteration 5: 2.039e+00
  outer iteration 10: 2.453e-01
  outer iteration 20: 4.499e-03
  outer iteration 40: 4.522e-06
outer iterations 64; level crossings 45
final free energy -738.402828 eV; A - A_ref 6.6e-09 eV
density error 2.0e-07 of all electrons; largest occupation error 4.1e-08
6x6 k mesh shift -1178.9 meV/atom (frozen potential)
cutoff 110 eV shift -133.4 meV/atom (frozen potential)
entropy term -TS -70.68 meV/atom
```
